# Why Closed-Shell Atoms Change the Rotation of H2 by Even Steps: verification in Python

```python
"""
Result under test: a closed-shell atom changes the rotational number j of H2
only by even amounts, because the interaction V(R,x) is even in x.
R: distance from molecular centre of mass to atom; x: cosine of the angle
between R and the bond; V_L: coefficient of the Legendre polynomial P_L.
Equal charges make V even about the bond midpoint; equal masses put the
centre of mass there. HD has a shifted centre of mass and serves as contrast.
Internal units are atomic units, except in the section marked SI.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import eval_legendre, spherical_jn, spherical_yn
from scipy.special import erfc, lpmv, factorial
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf, fci, df

pc = sc.physical_constants
EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
U = sc.atomic_mass / sc.m_e
M_H = pc['proton-electron mass ratio'][0] + 1
M_D = pc['deuteron-electron mass ratio'][0] + 1


def show(label, value, unit='', fmt='.4f'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---- H2 from full configuration interaction, cc-pVTZ ----
def h2_energy(length):
    mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, length)]],
                unit='Bohr', basis='cc-pvtz', verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    solver = fci.FCI(mf)
    solver.conv_tol = 1e-11
    return solver.kernel()[0]


centre = 0.74 / ANG
offsets = np.array([-0.08, -0.04, 0, 0.04, 0.08]) / ANG
curve = np.polyfit(offsets, [h2_energy(centre + d) for d in offsets], 4)
stationary = np.roots(np.polyder(curve))
shift_min = stationary[np.argmin(abs(stationary))].real
bond = centre + shift_min
e_min = np.polyval(curve, shift_min)
assert abs(h2_energy(bond) - e_min) < 1e-6
omega = np.sqrt(np.polyval(np.polyder(curve, 2), shift_min) / (M_H / 2))
h_atom = scf.UHF(gto.M(atom='H 0 0 0', spin=1, basis='cc-pvtz', verbose=0))
D0 = 2 * h_atom.kernel() - e_min - omega / 2
B_H2 = 1 / (2 * (M_H / 2) * bond**2)
B_HD = 1 / (2 * (M_H * M_D / (M_H + M_D)) * bond**2)
delta = bond / 2 * (M_D - M_H) / (M_D + M_H)

# ---- electronic origin of evenness: H2 beside a frozen model atom ----
CORE, CLOUD_EXP, R_EL = 2.0, 0.2, 4.0
mol_el = gto.M(atom=[['H', (0, 0, -bond / 2)], ['H', (0, 0, bond / 2)]],
               unit='Bohr', basis='cc-pvdz', verbose=0)


def charge_integral(position, exponent=1e16):
    fake = gto.fakemol_for_charges(np.array([position]), exponent)
    return df.incore.aux_e2(mol_el, fake, intor='int3c2e')[:, :, 0]


def electronic_energy(x, charges, origin):
    """Two electrons relax in the field of both nuclei and the atom."""
    atom = np.array([R_EL * np.sqrt(1 - x * x), 0.0, origin + R_EL * x])
    sites = mol_el.atom_coords()
    h = mol_el.intor('int1e_kin')
    nuclear = charges[0] * charges[1] / bond
    for q, site in zip(charges, sites):
        h = h - q * charge_integral(site)
        s = np.linalg.norm(atom - site)
        nuclear += q * CORE * erfc(np.sqrt(CLOUD_EXP) * s) / s
    h = h - CORE * (charge_integral(atom) - charge_integral(atom, CLOUD_EXP))
    mf = scf.RHF(mol_el)
    mf.conv_tol = 1e-12
    mf.get_hcore = lambda *args: h
    energy = mf.kernel()
    assert mf.converged
    return energy - mol_el.energy_nuc() + nuclear


def electronic_moments(charges, origin):
    x, w = np.polynomial.legendre.leggauss(8)
    e = np.array([electronic_energy(v, charges, origin) for v in x])
    return [(2 * L + 1) / 2 * np.sum(w * e * eval_legendre(L, x))
            for L in range(4)]


el_even = electronic_moments((1.0, 1.0), 0.0)
el_charge = electronic_moments((0.9, 1.1), 0.0)
el_shift = electronic_moments((1.0, 1.0), delta)
assert max(abs(el_even[1]), abs(el_even[3])) < 1e-8
assert abs(el_even[2]) > 1e-6
assert abs(el_charge[1]) > 1e-5 and abs(el_shift[1]) > 1e-5

# ---- model interaction: one Morse term for each end of the molecule ----
WELL, S0, A = 0.003 / EV, 3.6 / ANG, 1.6 * ANG
E_TOT, ATOM_MASS = 0.20 / EV, 40 * U
XQ, WQ = np.polynomial.legendre.leggauss(40)


def potential(R, x, shift):
    total = 0
    for z in (bond / 2 - shift, -bond / 2 - shift):
        e = np.exp(-A * (np.sqrt(R * R + z * z - 2 * R * z * x) - S0))
        total = total + WELL * (e * e - 2 * e)
    return total


def component(L, R, shift):
    v = potential(R, XQ, shift)
    return (2 * L + 1) / 2 * np.sum(WQ * v * eval_legendre(L, XQ))


R_turn = brentq(lambda R: component(0, R, 0) - E_TOT, 1.7 / ANG, 3.4 / ANG)


def first_order_V1(R, shift):
    d = 1e-3
    slope = [(component(L, R + d, 0) - component(L, R - d, 0)) / (2 * d)
             for L in (0, 2)]
    return shift * (slope[0] + 0.4 * slope[1] + 1.2 * component(2, R, 0) / R)


small = 0.01 / ANG
assert abs(component(1, R_turn, small) / first_order_V1(R_turn, small)
           - 1) < 2e-3

# ---- angular matrix elements: m = 0 formula, then every m and a tilted R ----
for j in range(5):
    for jp in range(5):
        for L in range(5):
            direct = np.sum(WQ * eval_legendre(j, XQ) * eval_legendre(L, XQ)
                            * eval_legendre(jp, XQ))
            norm = np.sqrt((2 * j + 1) * (2 * jp + 1))
            formula = norm * float(wigner_3j(jp, L, j, 0, 0, 0))**2
            assert abs(norm * direct / 2 - formula) < 1e-12


def largest_elements(shift):
    """Largest |<j'm'|V|jm>| for odd and for even nonzero j'-j, j up to 4."""
    phi = 2 * np.pi * np.arange(40) / 40
    c, p = np.meshgrid(XQ, phi, indexing='ij')
    weight = np.repeat(WQ[:, None], 40, axis=1) * 2 * np.pi / 40
    tilt = 0.7
    cos_angle = np.sqrt(1 - c * c) * np.cos(p) * np.sin(tilt) \
        + c * np.cos(tilt)
    v = potential(R_turn, cos_angle, shift)
    funcs, js = [], []
    for j in range(5):
        for m in range(-j, j + 1):
            k = abs(m)
            n = np.sqrt((2 * j + 1) / (4 * np.pi)
                        * factorial(j - k) / factorial(j + k))
            funcs.append((n * lpmv(k, j, c) * np.exp(1j * m * p)).ravel())
            js.append(j)
    f, js = np.array(funcs), np.array(js)
    overlap = (f.conj() * weight.ravel()) @ f.T
    assert np.allclose(overlap, np.eye(len(js)), atol=1e-11)
    matrix = abs((f.conj() * (weight * v).ravel()) @ f.T)
    change = abs(js[:, None] - js[None, :])
    return (matrix[change % 2 == 1].max(),
            matrix[(change % 2 == 0) & (change > 0)].max())


odd_H2, even_H2 = largest_elements(0.0)
odd_HD, even_HD = largest_elements(delta)
assert odd_H2 < 1e-13 and even_H2 > 1e-4 and odd_HD > 1e-4

# ---- quantum scattering at total angular momentum zero ----
NCH = 12
J = np.arange(NCH)
R_MIN, R_MAX = 1.7 / ANG, 11.0 / ANG


def angular_basis(x, w):
    return np.array([np.sqrt((2 * j + 1) / 2) * eval_legendre(j, x)
                     * np.sqrt(w) for j in J])


def free_waves(k, l, R):
    """Regular and irregular free waves and their R derivatives."""
    x = k * R
    out = []
    for f in (spherical_jn, spherical_yn):
        out += [x * f(l, x) / np.sqrt(k),
                np.sqrt(k) * (f(l, x) + x * f(l, x, derivative=True))]
    return out


def log_derivative(mu, B, shift, steps=1800):
    """Transition probabilities by propagation in the channel basis."""
    grid = np.linspace(R_MIN, R_MAX, steps + 1)
    h = grid[1] - grid[0]
    f = angular_basis(XQ, WQ)
    pot = potential(grid[:, None], XQ[None, :], shift)
    V = np.einsum('iq,rq,jq->rij', f, pot, f, optimize=True)
    unit = np.eye(NCH)
    for n in range(1, steps + 1):
        rot = np.diag(J * (J + 1) * (1 / grid[n]**2 + 2 * mu * B))
        Q = 2 * mu * (E_TOT * unit - V[n]) - rot
        if n % 2:
            Q = np.linalg.solve(unit + h * h / 6 * Q, Q)
        weight = 4 if n % 2 else (1 if n == steps else 2)
        carried = unit / h if n == 1 else np.linalg.solve(unit + h * Y, Y)
        Y = carried - h / 3 * weight * Q
    k2 = 2 * mu * (E_TOT - B * J * (J + 1))
    F, dF, G, dG = (np.ones(NCH) for _ in range(4))
    for j in J:
        k = np.sqrt(abs(k2[j]))
        if k2[j] > 0:
            F[j], dF[j], G[j], dG[j] = free_waves(k, j, R_MAX)
        else:  # closed channels are uncoupled at the matching distance
            dF[j], dG[j] = k, -k
    K = -np.linalg.solve(Y * G - np.diag(dG), Y * F - np.diag(dF))
    n_open = int(np.sum(k2 > 0))
    K = K[:n_open, :n_open]
    one = np.eye(n_open)
    S = np.linalg.solve(one - 1j * K, one + 1j * K)
    assert np.allclose(S.conj().T @ S, one, atol=1e-5)
    return abs(S)**2


def angle_grid(mu, B, shift, steps=3600):
    """Same probabilities by finite differences on a grid of angles."""
    grid = np.linspace(R_MIN, R_MAX, steps + 1)
    h = grid[1] - grid[0]
    x, w = np.polynomial.legendre.leggauss(NCH)
    C = angular_basis(x, w)
    rotation = C.T @ np.diag(J * (J + 1)) @ C
    unit, link = np.eye(NCH), np.zeros((NCH, NCH))
    for R in grid[1:-1]:
        Q = np.diag(2 * mu * (E_TOT - potential(R, x, shift))) \
            - rotation * (1 / R**2 + 2 * mu * B)
        link = -np.linalg.inv(h * h * Q - 2 * unit + link)
    link = C @ link @ C.T
    k2 = 2 * mu * (E_TOT - B * J * (J + 1))
    inc = np.zeros((2, NCH), complex)
    out = np.ones((2, NCH), complex)
    for j in J:
        k = np.sqrt(abs(k2[j]))
        if k2[j] > 0:
            for i, R in enumerate(grid[-2:]):
                F, _, G, _ = free_waves(k, j, R)
                inc[i, j], out[i, j] = F - 1j * G, F + 1j * G
        else:
            out[1, j] = np.exp(-k * h)
    S = np.linalg.solve(link * out[1] - np.diag(out[0]),
                        np.diag(inc[0]) - link * inc[1])
    n_open = int(np.sum(k2 > 0))
    return abs(S[:n_open, :n_open])**2


def odd_max(P):
    j = np.arange(len(P))
    return P[(j[:, None] + j[None, :]) % 2 == 1].max()


mu_H2 = ATOM_MASS * 2 * M_H / (ATOM_MASS + 2 * M_H)
mu_HD = ATOM_MASS * (M_H + M_D) / (ATOM_MASS + M_H + M_D)
P_H2 = log_derivative(mu_H2, B_H2, 0.0)
P_HD = log_derivative(mu_HD, B_HD, delta)
P_mid = log_derivative(mu_HD, B_HD, 0.0)
gap_H2 = abs(P_H2 - angle_grid(mu_H2, B_H2, 0.0)).max()
gap_HD = abs(P_HD - angle_grid(mu_HD, B_HD, delta)).max()
assert gap_H2 < 5e-3 and gap_HD < 5e-3
assert odd_max(P_H2) < 1e-15 and odd_max(P_mid) < 1e-15
assert P_H2[2, 0] > 1e-3 and P_HD[1, 0] > 1e-3

# ---- nuclear spins: exchange sign and the coupling that breaks the rule ----
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5])
one2 = np.eye(2)
first = [np.kron(s, one2) for s in (sx, sy, sz)]
second = [np.kron(one2, s) for s in (sx, sy, sz)]
spin2 = sum((a + b) @ (a + b) for a, b in zip(first, second))
swap = np.eye(4)[[0, 2, 1, 3]]
values, vectors = np.linalg.eigh(spin2)
signs = np.real(np.diag(vectors.conj().T @ swap @ vectors))
assert np.allclose(values, [0, 2, 2, 2])
assert np.allclose(signs, [-1, 1, 1, 1])
singlet, triplet = vectors[:, 0], vectors[:, 1:]
sum_link = np.linalg.norm(triplet.conj().T @ (first[2] + second[2]) @ singlet)
diff_link = np.linalg.norm(triplet.conj().T @ (first[2] - second[2]) @ singlet)
assert sum_link < 1e-12 and abs(diff_link - 1) < 1e-12

# ---- neglected effects at the conditions of the example (SI) ----
T, P_TORR = 1000.0, 50.0
kT = sc.k * T
density = P_TORR * sc.torr / kT
a0, hartree = pc['Bohr radius'][0], pc['Hartree energy'][0]
R_si, r_si = R_turn * a0, bond * a0
moment_N = pc['nuclear magneton'][0]
moment_p = pc['proton g factor'][0] / 2 * moment_N
field_gap = sc.mu_0 / (4 * np.pi) * 2 * moment_N * (
    (R_si - r_si / 2)**-3 - (R_si + r_si / 2)**-3)
magnetic = moment_p * field_gap
speed = np.sqrt(2 * E_TOT * hartree / (mu_H2 * sc.m_e))
duration = R_si / speed
leak = (magnetic * duration / sc.hbar)**2
area = np.pi * (S0 * a0)**2
mean_speed = np.sqrt(8 * kT / (np.pi * mu_H2 * sc.m_e))
collision_rate = density * area * mean_speed


def translational(mass):
    return (2 * np.pi * mass * sc.m_e * kT / sc.h**2)**1.5


q_H = 2 * translational(M_H)
q_H2 = translational(2 * M_H) * kT / (2 * B_H2 * hartree) \
    / (1 - np.exp(-omega * hartree / kT))
n_H = np.sqrt(density * q_H**2 / q_H2 * np.exp(-D0 * hartree / kT))
speed_H = np.sqrt(8 * kT / (np.pi * (2 * M_H / 3) * sc.m_e))
H_rate = n_H * area * speed_H
assert omega > E_TOT and leak < 1e-10

# ---- numbers for the text ----
show('H2 bond length, FCI/cc-pVTZ', bond * ANG, 'angstrom')
show('H2 harmonic vibrational quantum', omega * EV, 'eV')
show('H2 dissociation energy D0', D0 * EV, 'eV', '.3f')
show('H2 rotational constant B', B_H2 * EV, 'eV', '.5f')
show('HD rotational constant B', B_HD * EV, 'eV', '.5f')
show('H2 rigid-rotor gap j=0 to 2', 6 * B_H2 * EV, 'eV')
show('H2 rigid-rotor gap j=1 to 3', 10 * B_H2 * EV, 'eV')
show('HD centre-of-mass shift', delta * ANG, 'angstrom')
show('Electronic test: core charge', CORE, 'e', '.1f')
show('Electronic test: distance', R_EL * ANG, 'angstrom', '.3f')
show('Electronic V1, equal charges', el_even[1] * EV, 'eV', '.1e')
show('Electronic V2, equal charges', el_even[2] * EV, 'eV', '.5f')
show('Electronic V3, equal charges', el_even[3] * EV, 'eV', '.1e')
show('Electronic V1, charges 0.9 and 1.1', el_charge[1] * EV, 'eV', '.5f')
show('Electronic V1, HD origin', el_shift[1] * EV, 'eV', '.5f')
show('Model atom mass', ATOM_MASS / U, 'u', '.1f')
show('Morse depth per end', WELL * EV, 'eV')
show('Morse distance', S0 * ANG, 'angstrom', '.2f')
show('Morse range parameter', A / ANG, '1/angstrom', '.2f')
show('Total energy', E_TOT * EV, 'eV', '.3f')
show('Turning distance, V0 = energy', R_turn * ANG, 'angstrom', '.3f')
for name, shift in (('H2', 0.0), ('HD', delta)):
    v = [component(L, R_turn, shift) * EV for L in range(4)]
    print(f"{name} V0 V1 V2 V3 there: "
          + ' '.join(f"{round(q, 5) + 0.0:.5f}" for q in v) + ' eV')
show('HD V1, first-order formula', first_order_V1(R_turn, delta) * EV,
     'eV', '.5f')
show('H2 largest odd-step element', odd_H2 * EV, 'eV', '.1e')
show('H2 largest even-step element', even_H2 * EV, 'eV')
show('HD largest odd-step element', odd_HD * EV, 'eV')
for j in (0, 2, 4):
    show(f'H2 probability 0 to {j}', P_H2[j, 0], fmt='.4f')
for j in (1, 3):
    show(f'H2 probability 1 to {j}', P_H2[j, 1], fmt='.4f')
show('H2 largest odd-step probability', odd_max(P_H2), fmt='.1e')
print('HD probabilities 0 to 0,1,2,...: '
      + ' '.join(f"{p:.4f}" for p in P_HD[:, 0]))
show('HD, midpoint origin: largest odd', odd_max(P_mid), fmt='.1e')
show('Largest gap of two solvers, H2', gap_H2, fmt='.1e')
show('Largest gap of two solvers, HD', gap_HD, fmt='.1e')
show('Wave number times turning distance', np.sqrt(2 * mu_H2 * E_TOT) * R_turn,
     fmt='.0f')
show('Spin-difference singlet-triplet link', diff_link, fmt='.3f')
show('Temperature', T, 'K', '.0f')
show('Thermal energy kT', kT / sc.e, 'eV')
show('Pressure of each gas', P_TORR, 'Torr', '.0f')
show('Nuclear magnetic coupling', magnetic / sc.e, 'eV', '.1e')
show('Collision duration', duration, 's', '.1e')
show('Magnetic leak per collision', leak, fmt='.1e')
show('Collisions of one H2 with diluent', collision_rate, '1/s', '.1e')
show('Magnetic leak rate, diluent moment only', leak * collision_rate, '1/s', '.1e')
show('Equilibrium H atoms per H2', n_H / density, fmt='.1e')
show('H-atom encounters of one H2 at equilibrium', H_rate, '1/s', '.1e')
print('finished without a failed check')
```

Running it gives:

```
H2 bond length, FCI/cc-pVTZ: 0.7426 angstrom
H2 harmonic vibrational quantum: 0.5466 eV
H2 dissociation energy D0: 4.427 eV
H2 rotational constant B: 0.00752 eV
HD rotational constant B: 0.00564 eV
H2 rigid-rotor gap j=0 to 2: 0.0451 eV
H2 rigid-rotor gap j=1 to 3: 0.0752 eV
HD centre-of-mass shift: 0.1236 angstrom
Electronic test: core charge: 2.0 e
Electronic test: distance: 2.117 angstrom
Electronic V1, equal charges: -4.5e-15 eV
Electronic V2, equal charges: -0.01305 eV
Electronic V3, equal charges: 5.3e-15 eV
Electronic V1, charges 0.9 and 1.1: -0.08723 eV
Electronic V1, HD origin: 0.13320 eV
Model atom mass: 40.0 u
Morse depth per end: 0.0030 eV
Morse distance: 3.60 angstrom
Morse range parameter: 1.60 1/angstrom
Total energy: 0.200 eV
Turning distance, V0 = energy: 2.455 angstrom
H2 V0 V1 V2 V3 there: 0.20000 0.00000 0.12173 0.00000 eV
HD V0 V1 V2 V3 there: 0.20566 -0.10797 0.14030 -0.04058 eV
HD V1, first-order formula: -0.10663 eV
H2 largest odd-step element: 4.4e-17 eV
H2 largest even-step element: 0.0329 eV
HD largest odd-step element: 0.0477 eV
H2 probability 0 to 0: 0.7411
H2 probability 0 to 2: 0.2572
H2 probability 0 to 4: 0.0017
H2 probability 1 to 1: 0.7733
H2 probability 1 to 3: 0.2267
H2 largest odd-step probability: 2.3e-31
HD probabilities 0 to 0,1,2,...: 0.6862 0.1132 0.0512 0.0986 0.0496 0.0012
HD, midpoint origin: largest odd: 4.6e-31
Largest gap of two solvers, H2: 7.2e-05
Largest gap of two solvers, HD: 5.9e-05
Wave number times turning distance: 33
Spin-difference singlet-triplet link: 1.000
Temperature: 1000 K
Thermal energy kT: 0.0862 eV
Pressure of each gas: 50 Torr
Nuclear magnetic coupling: 5.9e-12 eV
Collision duration: 5.5e-14 s
Magnetic leak per collision: 2.4e-19
Collisions of one H2 with diluent: 6.5e+08 1/s
Magnetic leak rate, diluent moment only: 1.6e-10 1/s
Equilibrium H atoms per H2: 1.2e-08
H-atom encounters of one H2 at equilibrium: 1.4e+01 1/s
finished without a failed check
```
